# Why thermal silicon nitridation nearly stops: exponential blocking and logarithmic growth: a program that tests the result

```python
"""Why a growing nitride film nearly stops its own growth.

Result under test: a reactive species diffuses through a film of thickness x
and is deactivated on the way by a first-order reaction, at a rate proportional
to its concentration. The permeance then falls exponentially once x exceeds
a few ell, and
  x(t) = ell*log((beta + tau + sqrt(1 + 2*beta*tau + tau**2))/(1 + beta)),
which is logarithmic at late times and has no terminal thickness.
Symbols: D diffusivity, kappa deactivation rate, k interface reaction velocity,
c_s surface concentration, n nitrogen atoms per film volume,
ell = sqrt(D/kappa), beta = k*ell/D, v0 = k*c_s/n, tau = v0*t/ell.
Lengths are in angstrom and times in seconds.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.special import lambertw

D = 1.0e6
kappa = 4.0e4
k = 6.0e5
n = 0.05
c_s = 5.0e-7
ell = np.sqrt(D / kappa)
beta = k * ell / D
v0 = k * c_s / n
hour = constants.hour


def growth_rate(x):
    return v0 / (np.cosh(x / ell) + beta * np.sinh(x / ell))


def transmitted_fraction(x):
    return beta / (np.sinh(x / ell) + beta * np.cosh(x / ell))


def time_to_reach(x):
    u = x / ell
    return ell / v0 * (np.sinh(u) + beta * (np.cosh(u) - 1))


def thickness(t, speed=v0):
    tau = speed * t / ell
    root = np.sqrt(1 + 2 * beta * tau + tau**2)
    return ell * np.log((beta + tau + root) / (1 + beta))


def late_thickness(t):
    return ell * np.log(2 * (v0 * t / ell + beta) / (1 + beta))


def lossfree_thickness(t):
    return D / k * (np.sqrt(1 + 2 * k * v0 * t / D) - 1)


# Steady transport: numerical boundary-value problem against the closed forms.
for width in (2.0, 10.0, 25.0, 38.0):
    def profile_equations(z, y):
        return np.vstack((-y[1], -kappa / D * y[0]))

    def profile_boundaries(left, right):
        return np.array([left[0] - 1, right[1] - k / D * right[0]])

    mesh = np.linspace(0, width, 60)
    guess = np.vstack((np.exp(-mesh / ell), np.exp(-mesh / ell) / ell))
    steady = solve_bvp(profile_equations, profile_boundaries, mesh, guess,
                       tol=1e-8, max_nodes=20000)
    assert steady.success
    flux_in, flux_out = D * steady.sol(0)[1], D * steady.sol(width)[1]
    assert np.isclose(flux_out * c_s / n, growth_rate(width), rtol=1e-3)
    assert np.isclose(flux_out / flux_in, transmitted_fraction(width), rtol=1e-3)


def moving_interface(loss_rate, start, duration, cells=120):
    """Time-dependent diffusion on a film whose inner boundary advances."""
    step = 1.0 / cells
    scaled = np.arange(1, cells + 1) * step

    def evolution(t, state):
        c, width = state[:-1], state[-1]
        speed = v0 * c[-1]
        slope_end = -width * (k + speed) * c[-1] / D
        padded = np.concatenate(([1.0], c, [c[-2] + 2 * step * slope_end]))
        curvature = (padded[2:] - 2 * padded[1:-1] + padded[:-2]) / step**2
        slope = (padded[2:] - padded[:-2]) / (2 * step)
        change = (D / width**2 * curvature + scaled * speed / width * slope
                  - loss_rate * c)
        return np.append(change, speed)

    initial = np.append(np.zeros(cells), start)
    run = solve_ivp(evolution, (0, duration), initial, method="BDF",
                    rtol=1e-7, atol=1e-10)
    assert run.success
    return run.y[-1, -1]


# Growth without assuming a steady profile, with and without deactivation.
start_width = 1.0
full_loss = moving_interface(kappa, start_width, hour)
shifted = hour + time_to_reach(start_width)
# Tolerance covers the second-order spatial grid error.
assert abs(full_loss - thickness(shifted)) < 0.03
full_free = moving_interface(0.0, start_width, hour)
free_start_time = (start_width + k * start_width**2 / (2 * D)) / v0
assert abs(full_free - lossfree_thickness(hour + free_start_time)) < 0.1

# Every thickness is reached: direct quadrature of the inverse growth rate.
far_width = 100.0
far_time = quad(lambda x: 1 / growth_rate(x), 0, far_width,
                epsrel=1e-10, limit=200)[0]
assert np.isclose(far_time, time_to_reach(far_width), rtol=1e-7)
assert np.isclose(thickness(far_time), far_width, rtol=1e-8)

# Late-time logarithm, decade gain and effect of doubled surface concentration.
decade_gain = thickness(10 * hour) - thickness(hour)
double_gain = thickness(hour, 2 * v0) - thickness(hour)
assert abs(thickness(hour) - late_thickness(hour)) < 1e-4
assert abs(decade_gain - ell * np.log(10)) < 0.02
assert abs(double_gain - ell * np.log(2)) < 0.02
assert np.isclose(growth_rate(thickness(hour)), ell / hour, rtol=0.01)

# Discrete hopping: solve for the flux through chains differing by one site.
spacing = 2.5
hop = D / spacing**2


def chain_flux(sites):
    matrix = np.diag(np.full(sites, 2 * hop + kappa))
    matrix -= hop * (np.eye(sites, k=1) + np.eye(sites, k=-1))
    source = np.zeros(sites)
    source[0] = hop
    return hop * np.linalg.solve(matrix, source)[-1]


chain_length = spacing / np.log(chain_flux(30) / chain_flux(31))
hopping_length = spacing / np.arccosh(1 + kappa * spacing**2 / (2 * D))
assert np.isclose(chain_length, hopping_length, rtol=1e-7)

# Pure exponential permeability, including the geometric factor 1/x.
b = D * c_s / n


def permeability_thickness(t):
    return ell * (1 + lambertw((b * t / ell**2 - 1) / np.e).real)


def permeability_slope(x):
    return ell * (1 - (1 - np.exp(-x / ell)) * ell / x)


perm_times = (hour, 1e6 * hour)
perm_widths = [permeability_thickness(t) for t in perm_times]
for t, x in zip(perm_times, perm_widths):
    elapsed = quad(lambda z: z * np.exp(z / ell) / b, 0, x, epsrel=1e-10)[0]
    assert np.isclose(elapsed, t, rtol=1e-7)
    d = 1e-4
    numerical_slope = (permeability_thickness(t * np.exp(d))
                       - permeability_thickness(t * np.exp(-d))) / (2 * d)
    assert np.isclose(numerical_slope, permeability_slope(x), rtol=1e-5)

# Constant removal creates a true terminal thickness.
v_a = 2 * v0 / (1 + beta)
removal = 1.0e-4
long_time = 1.0e6
terminal = ell * np.log(v_a / removal)
removed = solve_ivp(lambda t, x: v_a * np.exp(-x / ell) - removal,
                    (0, long_time), [0.0], method="Radau",
                    t_eval=[hour, long_time], rtol=1e-9, atol=1e-10)
assert removed.success
assert abs(removed.y[0, 1] - terminal) < 1e-4
unlimited = ell * np.log(1 + v_a * np.array([hour, long_time]) / ell)

print(f"diffusivity D = {D:.1e} angstrom^2/s")
print(f"deactivation rate kappa = {kappa:.1e} /s")
print(f"interface velocity k = {k:.1e} angstrom/s")
print(f"nitrogen density n = {n:.3f} /angstrom^3")
print(f"surface concentration c_s = {c_s:.1e} /angstrom^3")
print(f"concentration ratio c_s/n = {c_s/n:.1e} (no unit)")
print(f"decay length ell = {ell:.3f} angstrom")
print(f"beta = {beta:.3f} (no unit)")
print(f"initial rate v0 = {v0:.3f} angstrom/s")
for t in (1.0, 36.0, 360.0, hour, 10 * hour):
    x = thickness(t)
    print(f"t = {t:.0f} s: x = {x:.3f} angstrom, "
          f"rate = {growth_rate(x):.3e} angstrom/s")
x_hour = thickness(hour)
bohr = constants.physical_constants["Bohr radius"][0] / constants.angstrom
print(f"x at 3600 s, converted = {x_hour/bohr:.2f} bohr")
print(f"tau at 3600 s = {v0*hour/ell:.1f} (no unit)")
print(f"late formula at 3600 s = {late_thickness(hour):.3f} angstrom")
print(f"transmitted fraction at 3600 s = {transmitted_fraction(x_hour):.3e}")
print(f"loss-free x at 3600 s = {lossfree_thickness(hour):.2f} angstrom")
print(f"loss-free x at 36000 s = {lossfree_thickness(10*hour):.2f} angstrom")
print(f"moving-interface start = {start_width:.1f} angstrom")
print(f"moving interface, loss, 3600 s = {full_loss:.3f} angstrom")
print(f"closed form, same start = {thickness(shifted):.3f} angstrom")
print(f"moving interface, no loss, 3600 s = {full_free:.2f} angstrom")
print(f"gain from 3600 to 36000 s = {decade_gain:.3f} angstrom")
print(f"ell*ln(10) = {ell*np.log(10):.3f} angstrom")
print(f"gain from doubled c_s at 3600 s = {double_gain:.3f} angstrom")
print(f"time to reach {far_width:.0f} angstrom = {far_time:.3e} s")
print(f"same time, converted = {far_time/constants.Julian_year:.1f} years")
print(f"hopping spacing = {spacing:.2f} angstrom")
print(f"hopping-chain decay length = {chain_length:.3f} angstrom")
print(f"permeability model b = {b:.2f} angstrom^2/s")
for t, x in zip(perm_times, perm_widths):
    print(f"permeability model, t = {t:.1e} s: x = {x:.3f} angstrom, "
          f"dx/dln(t) = {permeability_slope(x):.3f} angstrom")
print(f"removal model v_a = {v_a:.3f} angstrom/s")
print(f"removal rate r = {removal:.1e} angstrom/s")
print(f"terminal thickness with removal = {terminal:.3f} angstrom")
for i, t in enumerate((hour, long_time)):
    print(f"t = {t:.0f} s: with removal {removed.y[0, i]:.3f}, "
          f"without {unlimited[i]:.3f} angstrom")
print("checks complete")
```

Printed output:

```
diffusivity D = 1.0e+06 angstrom^2/s
deactivation rate kappa = 4.0e+04 /s
interface velocity k = 6.0e+05 angstrom/s
nitrogen density n = 0.050 /angstrom^3
surface concentration c_s = 5.0e-07 /angstrom^3
concentration ratio c_s/n = 1.0e-05 (no unit)
decay length ell = 5.000 angstrom
beta = 3.000 (no unit)
initial rate v0 = 6.000 angstrom/s
t = 1 s: x = 3.011 angstrom, rate = 1.932e+00 angstrom/s
t = 36 s: x = 15.694 angstrom, rate = 1.301e-01 angstrom/s
t = 360 s: x = 26.911 angstrom, rate = 1.379e-02 angstrom/s
t = 3600 s: x = 38.393 angstrom, rate = 1.388e-03 angstrom/s
t = 36000 s: x = 49.903 angstrom, rate = 1.389e-04 angstrom/s
x at 3600 s, converted = 72.55 bohr
tau at 3600 s = 4320.0 (no unit)
late formula at 3600 s = 38.393 angstrom
transmitted fraction at 3600 s = 6.940e-04
loss-free x at 3600 s = 266.67 angstrom
loss-free x at 36000 s = 846.86 angstrom
moving-interface start = 1.0 angstrom
moving interface, loss, 3600 s = 38.399 angstrom
closed form, same start = 38.393 angstrom
moving interface, no loss, 3600 s = 266.67 angstrom
gain from 3600 to 36000 s = 11.510 angstrom
ell*ln(10) = 11.513 angstrom
gain from doubled c_s at 3600 s = 3.464 angstrom
time to reach 100 angstrom = 8.086e+08 s
same time, converted = 25.6 years
hopping spacing = 2.50 angstrom
hopping-chain decay length = 5.051 angstrom
permeability model b = 10.00 angstrom^2/s
permeability model, t = 3.6e+03 s: x = 28.600 angstrom, dx/dln(t) = 4.129 angstrom
permeability model, t = 3.6e+09 s: x = 91.203 angstrom, dx/dln(t) = 4.726 angstrom
removal model v_a = 3.000 angstrom/s
removal rate r = 1.0e-04 angstrom/s
terminal thickness with removal = 51.545 angstrom
t = 3600 s: with removal 38.213, without 38.392 angstrom
t = 1000000 s: with removal 51.545, without 66.523 angstrom
checks complete
```
